# Photon-energy window for heavy-to-light-hole absorption in degenerate p-type germanium: a numerical check

```python
"""Zero-temperature window for vertical heavy-to-light-hole absorption.

Result under test, for isotropic parabolic valence bands:
    EF*(1 - ml/mh) < photon energy < EF*(mh/ml - 1)
EF: Fermi energy of holes, measured downward from the valence-band top.
mh, ml: heavy and light hole masses in free-electron masses.
kh, kl: the two Fermi wavevectors. p: hole density.
Internal units are Rydberg atomic units: E = k**2/m, e**2 = 2.
The independent road is a six-band Hamiltonian (p orbitals times spin),
diagonalized on a grid and filled with holes by counting states.
g1, g2, g3 are Luttinger band parameters; gs is the spherical average of g2 and g3.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical germanium parameters and the chosen working point
g1, g2, g3 = 13.4, 4.2, 5.7
split_meV = 290.0
eps = 16.0
mobility = 500.0            # cm2/Vs
density_cm3 = 2.0e18
temperature = 4.2           # K

a0 = sc.physical_constants["Bohr radius"][0]
ry_meV = 1e3 * sc.physical_constants["Rydberg constant times hc in eV"][0]
per_nm = 1e-9 / a0          # converts 1/bohr to 1/nm
p = density_cm3 * 1e6 * a0**3
split = split_meV / ry_meV
remote = 1.0e3              # split-off energy so large that it decouples

# Derived formulas
gs = (2*g2 + 3*g3) / 5
mh, ml = 1/(g1 - 2*gs), 1/(g1 + 2*gs)
r = ml / mh
EF = (3*np.pi**2*p)**(2/3) / (mh**1.5 + ml**1.5)**(2/3)
kh, kl = np.sqrt(mh*EF), np.sqrt(ml*EF)
low, high = EF*(1 - r), EF*(1/r - 1)

# Six-band Hamiltonian for hole energies
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j*levi[i], pauli[i]/2) for i in range(3))
spin_orbit = (2/3) * (0.5*np.eye(6) - LS)


def kinetic(kvec, c2, c3):
    kvec = np.atleast_2d(kvec)
    orb = 6*c3*kvec[:, :, None]*kvec[:, None, :]
    k2 = np.sum(kvec**2, axis=1)
    for a in range(3):
        orb[:, a, a] = 6*c2*kvec[:, a]**2 + (g1 - 2*c2)*k2
    return np.einsum("nij,ab->niajb", orb, np.eye(2)).reshape(-1, 6, 6)


def energies(kvec, c2, c3, so):
    return np.linalg.eigvalsh(kinetic(kvec, c2, c3) + so*spin_orbit)


# Octant midpoint grid; the other octants follow by symmetry
n_side = 44
step = 1.3*kh/n_side
axis = (np.arange(n_side) + 0.5)*step
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)


def fill(c2, c3, so):
    """Hole energies on the grid and the Fermi energy found by counting."""
    e = energies(grid, c2, c3, so)
    count = int(round(p*(2*np.pi)**3/(8*step**3)))
    return e, np.partition(e.ravel(), count)[count]


def edges(direction, fermi, c2, c3, so):
    """Transition energies at the light and heavy Fermi wavevectors."""
    n = np.asarray(direction, float)
    n = n/np.linalg.norm(n)
    out = []
    for band in (2, 0):
        kf = brentq(lambda q: energies(q*n, c2, c3, so)[0, band] - fermi,
                    0, 3*kh, xtol=1e-13)
        e = energies(kf*n, c2, c3, so)[0]
        out.append(e[2] - e[0])
    return out


# Ideal window against state counting and diagonalization.
# Tolerances cover the discrete shells of the k grid.
e_grid, ef_grid = fill(gs, gs, remote)
allowed = (e_grid[:, 0] < ef_grid) & (e_grid[:, 2] > ef_grid)
photon = (e_grid[:, 2] - e_grid[:, 0])[allowed]
assert abs(ef_grid/EF - 1) < 0.01
assert abs(photon.min()/low - 1) < 0.025
assert abs(photon.max()/high - 1) < 0.025
assert np.allclose(edges([1, 2, 3], EF, gs, gs, remote), [low, high], rtol=1e-5)

# Optical strength and doublet overlaps from eigenvectors
rng = np.random.default_rng(4)
D = 1/ml - 1/mh


def doublets(kvec):
    v = np.linalg.eigh(kinetic(kvec, gs, gs)[0] + remote*spin_orbit)[1]
    return v[:, :2], v[:, 2:4]


strength_ratios = []
for _ in range(8):
    n, m, pol = (x/np.linalg.norm(x) for x in rng.normal(size=(3, 3)))
    kv = 0.7*kh*n
    heavy, light = doublets(kv)
    s = 0.1*kh
    grad = (kinetic(kv + s*pol, gs, gs) - kinetic(kv - s*pol, gs, gs))[0]/(2*s)
    strength = np.sum(abs(light.conj().T @ grad @ heavy)**2)
    expected = 1.5*D**2*(0.7*kh)**2*(1 - (n @ pol)**2)
    strength_ratios.append(strength/expected)
    heavy2, light2 = doublets(0.7*kh*m)
    u = n @ m
    same = np.sum(abs(heavy.conj().T @ heavy2)**2)/2
    same_l = np.sum(abs(light.conj().T @ light2)**2)/2
    cross = np.sum(abs(heavy.conj().T @ light2)**2)/2
    assert np.allclose([same, same_l, cross],
                       [(1 + 3*u*u)/4, (1 + 3*u*u)/4, 3*(1 - u*u)/4], atol=1e-4)
assert np.allclose(strength_ratios, 1, rtol=1e-3)

# Split-off coupling without warping
e_so, ef_so = fill(gs, gs, split)
low_so, high_so = edges([1, 0, 0], ef_so, gs, gs, split)
so_onset = min((e_so[:, 4] - e_so[:, b])[e_so[:, b] < ef_so].min()
               for b in (0, 2))

# Warping alone, then warping together with split-off coupling
ef_w = fill(g2, g3, remote)[1]
w100 = edges([1, 0, 0], ef_w, g2, g3, remote)
w111 = edges([1, 1, 1], ef_w, g2, g3, remote)
ef_b = fill(g2, g3, split)[1]
b100 = edges([1, 0, 0], ef_b, g2, g3, split)
b111 = edges([1, 1, 1], ef_b, g2, g3, split)
for fermi, so, a, b in ((ef_w, remote, w100, w111), (ef_b, split, b100, b111)):
    sample = np.array([edges(v, fermi, g2, g3, so)
                       for v in rng.normal(size=(40, 3))])
    assert sample[:, 0].min() >= a[0]*(1 - 1e-6)
    assert sample[:, 1].max() <= b[1]*(1 + 1e-6)

# Thermal 10-90 percent widths of the occupation difference
kT = sc.k*temperature/sc.e*1e3/ry_meV


def occupation(w):
    return expit((EF - w/(1/r - 1))/kT) - expit((EF - w/(1 - r))/kT)


middle = np.sqrt(low*high)


def crossing(level, a, b):
    return brentq(lambda w: occupation(w) - level, a, b, xtol=1e-14)


width_low = crossing(0.9, 1e-9, middle) - crossing(0.1, 1e-9, middle)
width_high = crossing(0.1, middle, 2*high) - crossing(0.9, middle, 2*high)
assert np.isclose(width_low, np.log(81)*kT*(1 - r), rtol=0.01)
assert np.isclose(width_high, np.log(81)*kT*(1/r - 1), rtol=0.01)

# Statically screened exchange, first order, at fixed hole density
kappa = np.sqrt(8*np.pi/eps*1.5*p/EF)
x, wx = np.polynomial.legendre.leggauss(120)


def exchange_part(k, kf, weight):
    q, wq = kf*(x + 1)/2, kf*wx/2
    Q, U = np.meshgrid(q, x, indexing="ij")
    v = 8*np.pi/(k*k + Q*Q - 2*k*Q*U + kappa**2)
    return -np.einsum("i,j,ij->", wq, wx, Q*Q*v*weight(U))/(4*np.pi**2)


def same_weight(u):
    return (1 + 3*u*u)/4


def cross_weight(u):
    return 3*(1 - u*u)/4


def exchange(band, k):
    wh, wl = ((same_weight, cross_weight) if band == "heavy"
              else (cross_weight, same_weight))
    return (exchange_part(k, kh, wh) + exchange_part(k, kl, wl))/eps


t = kappa/kh
closed = -(2*kh/np.pi)*(1 + t*t/4*np.log(1 + 4/t**2) - t*np.arctan(2/t))
assert np.isclose(exchange_part(kh, kh, np.ones_like), closed, rtol=1e-6)
mismatch = exchange("heavy", kh) - exchange("light", kl)
wh, wl = kh*mh, kl*ml
move_l, move_h = mismatch*wh/(wh + wl), -mismatch*wl/(wh + wl)
x_low = (1 - r)*move_l + exchange("light", kl) - exchange("heavy", kl)
x_high = (1/r - 1)*move_h + exchange("light", kh) - exchange("heavy", kh)

# Scattering width, plasma energy and photon momentum
gamma_meV = 1e3*sc.hbar/(mh*sc.m_e*mobility*1e-4)
p_h, p_l = kh**3/(3*np.pi**2), kl**3/(3*np.pi**2)
plasma = np.sqrt(16*np.pi*(p_h/mh + p_l/ml)/eps)
q_photon = np.sqrt(eps)*high*sc.fine_structure/2
doppler = 2*kh*q_photon/ml


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def wavelength(energy):
    return sc.h*sc.c/(energy*ry_meV*1e-3*sc.e)*1e6


print("INPUTS (rough typical material values)")
show("band parameter g1", g1)
show("band parameter g2", g2)
show("band parameter g3", g3)
show("split-off energy", split_meV, "meV")
show("dielectric constant", eps)
show("hole mobility", mobility, "cm2/Vs")
show("hole density", density_cm3, "cm^-3")
show("temperature", temperature, "K")
print("IDEAL WINDOW")
show("spherical band parameter", gs)
show("heavy mass", mh, "m_e")
show("light mass", ml, "m_e")
show("mass ratio mh/ml = edge ratio", 1/r)
show("Fermi energy", EF*ry_meV, "meV")
show("heavy Fermi wavevector", kh*per_nm, "nm^-1")
show("light Fermi wavevector", kl*per_nm, "nm^-1")
show("light-hole share of density", 100*p_l/p, "%", 3)
show("lower edge", low*ry_meV, "meV")
show("upper edge", high*ry_meV, "meV")
show("lower-edge wavelength", wavelength(low), "um")
show("upper-edge wavelength", wavelength(high), "um")
print("GRID CHECK")
show("counted Fermi energy", ef_grid*ry_meV, "meV")
show("smallest allowed photon energy", photon.min()*ry_meV, "meV")
show("largest allowed photon energy", photon.max()*ry_meV, "meV")
show("mean optical strength / formula", np.mean(strength_ratios), "", 5)
print("NEGLECTED EFFECTS")
show("split-off coupling: lower edge", low_so*ry_meV, "meV", 3)
show("split-off coupling: upper edge", high_so*ry_meV, "meV", 3)
show("onset of split-off transitions", so_onset*ry_meV, "meV", 3)
show("warping only: lower edge [100]", w100[0]*ry_meV, "meV", 3)
show("warping only: lower edge [111]", w111[0]*ry_meV, "meV", 3)
show("warping only: upper edge [100]", w100[1]*ry_meV, "meV", 3)
show("warping only: upper edge [111]", w111[1]*ry_meV, "meV", 3)
show("warping + split-off: lower edge [100]", b100[0]*ry_meV, "meV", 3)
show("warping + split-off: lower edge [111]", b111[0]*ry_meV, "meV", 3)
show("warping + split-off: upper edge [100]", b100[1]*ry_meV, "meV", 3)
show("warping + split-off: upper edge [111]", b111[1]*ry_meV, "meV", 3)
show("thermal 10-90% width, lower edge", width_low*ry_meV, "meV", 3)
show("thermal 10-90% width, upper edge", width_high*ry_meV, "meV", 3)
show("degeneracy temperature EF/kB", EF/kT*temperature, "K", 3)
show("scattering width hbar/tau", gamma_meV, "meV", 2)
show("screening wavevector", kappa*per_nm, "nm^-1", 3)
show("exchange shift, lower edge", x_low*ry_meV, "meV", 2)
show("exchange shift, upper edge", x_high*ry_meV, "meV", 2)
show("screened plasma energy", plasma*ry_meV, "meV", 3)
show("photon-momentum shift, upper edge", doppler*ry_meV, "meV", 2)
print("all tests passed")
```

It prints:

```
INPUTS (rough typical material values)
band parameter g1: 13.4
band parameter g2: 4.2
band parameter g3: 5.7
split-off energy: 290 meV
dielectric constant: 16
hole mobility: 500 cm2/Vs
hole density: 2e+18 cm^-3
temperature: 4.2 K
IDEAL WINDOW
spherical band parameter: 5.1
heavy mass: 0.3125 m_e
light mass: 0.04237 m_e
mass ratio mh/ml = edge ratio: 7.375
Fermi energy: 17.93 meV
heavy Fermi wavevector: 0.3835 nm^-1
light Fermi wavevector: 0.1412 nm^-1
light-hole share of density: 4.76 %
lower edge: 15.5 meV
upper edge: 114.3 meV
lower-edge wavelength: 79.99 um
upper-edge wavelength: 10.85 um
GRID CHECK
counted Fermi energy: 17.92 meV
smallest allowed photon energy: 15.64 meV
largest allowed photon energy: 114.2 meV
mean optical strength / formula: 1
NEGLECTED EFFECTS
split-off coupling: lower edge: 15.4 meV
split-off coupling: upper edge: 88.8 meV
onset of split-off transitions: 283 meV
warping only: lower edge [100]: 12.6 meV
warping only: lower edge [111]: 15.1 meV
warping only: upper edge [100]: 55.1 meV
warping only: upper edge [111]: 187 meV
warping + split-off: lower edge [100]: 12.3 meV
warping + split-off: lower edge [111]: 14.7 meV
warping + split-off: upper edge [100]: 48.5 meV
warping + split-off: upper edge [111]: 119 meV
thermal 10-90% width, lower edge: 1.37 meV
thermal 10-90% width, upper edge: 10.1 meV
degeneracy temperature EF/kB: 208 K
scattering width hbar/tau: 7.4 meV
screening wavevector: 0.435 nm^-1
exchange shift, lower edge: 0.4 meV
exchange shift, upper edge: -0.014 meV
screened plasma energy: 26.8 meV
photon-momentum shift, upper edge: 1.6 meV
all tests passed
```
